# Order-α Correction to Muon Decay and Its Electron-Mass Logarithm, Derived Two Ways: verification in Python

```python
# Order-alpha QED correction to muon decay in Fermi V-A theory (hbar = c = M_mu = 1).
# Under test: dGamma/dx = Gamma0 [g + (alpha/2pi) h], g = 2x^2(3-2x), x = 2E_e/M,
#   h = C(x) L + h0(x), L = ln(M/m); int C dx = 0; int h dx = 25/4 - pi^2; int x C dx = -28/15.
# Symbols: p, pe muon/electron momenta; m electron mass; s = p.pe = x/2; sg = sqrt(s^2-m^2);
#   Q = p-pe, w = Q^2; e = Q.p, ep = Q.pe; eta = L+ln x; lam photon mass; Lam Pauli-Villars mass;
#   T = current tensor contracted with q q - q^2 g; dGamma/dx = Gamma0*sg*T; photon k = tau*n,
#   Ap = n.pe, A = n.p = Ap+w.  Corrections are in units alpha/2pi, dZ in units alpha/4pi.
import numpy as np, sympy as sp
from scipy import constants as CO
from scipy.special import spence          # spence(1-z) = Li2(z)
from scipy.integrate import quad
from scipy.optimize import brentq
pi, ln, es = np.pi, np.log, np.einsum
I2, Z = np.eye(2), np.zeros((2, 2))
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
gam = np.array([np.block([[I2, Z], [Z, -I2]])] + [np.block([[Z, a], [-a, Z]]) for a in pauli], dtype=complex)
met, one = np.array([1., -1, -1, -1]), np.eye(4)
GL = gam @ (one - 1j*gam[0] @ gam[1] @ gam[2] @ gam[3])
slash = lambda p: es('...m,m,mab->...ab', p, met, gam)
spinor = lambda p, m: (slash(p) + m*one)[:, :2]/np.sqrt(p[0] + m)
bar = lambda u: u.conj().T @ gam[0]

def panels(edges, n):
    z, wt = np.polynomial.legendre.leggauss(n)
    a, b = edges[:-1, None], edges[1:, None]
    return ((a + b)/2 + (b - a)/2*z).ravel(), ((b - a)/2*wt).ravel()
def graded(lo, hi, n):
    return panels(np.concatenate([[0.], np.geomspace(lo, hi, int(np.ceil(ln(hi/lo)/ln(4))) + 1)]), n)
def two_sided(lo, n):      # nodes t, 1-t, weights on [0,1]
    t, wt = graded(lo, .5, n)
    return np.concatenate([t, 1 - t]), np.concatenate([1 - t, t]), np.concatenate([wt, wt])
def kin(x, m, w=None, d=None):
    w = 1 + m*m - x if w is None else w
    d = x - 2*m if d is None else d
    return x/2, w, .5*np.sqrt(d*(x + 2*m)), 1 - x/2, x/2 - m*m

# Fierz identity, neutrino tensor, Euclidean master loop integrals
FZ = es('mab,mcd,m->abcd', GL, GL, met)
assert np.allclose(FZ, -FZ.transpose(0, 3, 2, 1), atol=1e-12)
Qm, NT = .7, np.zeros((4, 4), complex)
for c, wc in zip(*np.polynomial.legendre.leggauss(4)):
    for ph in 2*pi*np.arange(6)/6:
        nv = np.array([0, np.sqrt(1 - c*c)*np.cos(ph), np.sqrt(1 - c*c)*np.sin(ph), c])
        k1, k2 = Qm/2*(one[0] + nv), Qm/2*(one[0] - nv)
        NT += wc*2*pi/6/(32*pi**2)*es('ab,mbc,cd,nda->mn', slash(k1), GL, slash(k2), GL)
assert np.allclose(NT, Qm**2*(np.outer(one[0], one[0]) - np.diag(met))/(3*pi), atol=1e-13)
assert abs(quad(lambda y: y/(y + .3)**3, 0, np.inf)[0] - 1/.6) < 1e-7
assert abs(quad(lambda y: y*y*(1/(y + .3)**3 - 1/(y + 5)**3), 0, np.inf)[0] - ln(5/.3)) < 1e-6

# field renormalization: complex-step derivative of the self-energy; Ward identity
rho, rhob, wrho = two_sided(1e-17, 10)
def dZ(m, lam, Lam):
    hs = 1e-25
    base = rhob**2*m*m - rho*rhob*1j*hs*(2*m + 1j*hs)
    sig = 2*np.sum(wrho*(2*m - rho*(m + 1j*hs))*(ln(base + rho*Lam**2) - ln(base + rho*lam**2)))
    return sig.imag/hs
assert abs(dZ(.01, 1e-8, 1e3) + ln(1e10) + 2*ln(1e-12) + 4.5) < 1e-4   # O(lam/m) remains
u0 = spinor(one[0], 1.); ps = slash(one[0])
sw = lambda X, Y: (bar(u0)[0] @ sum(met[l]*gam[l] @ X @ gam[0] @ Y @ gam[l] for l in range(4)) @ u0[:, 0]).real/2
num = rhob**2*sw(ps, ps) + rhob*(sw(ps, one) + sw(one, ps)) + sw(one, one)
D1, D2 = rho**2 + rhob*.05**2, rho**2 + rhob*30.**2
assert abs(np.sum(wrho*rho*(-num*(1/D1 - 1/D2) + 2*ln(D2/D1))) + dZ(1., .05, 30.)) < 1e-7

def vertex_table(k, m):    # explicit-spinor interference of the loop numerator with the tree
    s, w, sg, e, ep = k
    p, pe = one[0], np.array([s, 0, 0, sg]); ql = (p - pe)*met
    ub = bar(spinor(pe, m)); tree = es('sa,mab,bt->mst', ub, GL, u0)
    Nt = es('nst,mn->mst', tree.conj(), np.outer(ql, ql) - w*np.diag(met))
    X = np.array([slash(pe) + m*one, slash(pe), ps]); Y = np.array([ps + one, slash(pe), ps])
    left = es('sa,lab,ibc->ilsc', ub, gam, X); right = es('jab,lbc,ct,l->jlat', Y, gam, u0, met)
    amp = es('ilsb,mbc,jlct->ijmst', left, GL, right)
    t = es('ijmst,mst->ij', amp, Nt).real
    return es('mst,mst->', tree, Nt).real, t
def ypieces(k, m, t):
    yb, wy = graded(1e-4*m*m, 1., 12); y = 1 - yb
    lin = -(y*(t[1, 0] + t[0, 1]) + yb*(t[2, 0] + t[0, 2]))
    qd = y*y*t[1, 1] + y*yb*(t[1, 2] + t[2, 1]) + yb*yb*t[2, 2]
    return wy, y*y*m*m + yb*yb + 2*y*yb*k[0], lin, qd
def virt_brute(k, m, lam, Lam):
    T0, t = vertex_table(k, m); wy, p2, lin, qd = ypieces(k, m, t)
    r_, rb = rho[:, None], rhob[:, None]
    Da, Db = r_**2*p2 + rb*lam**2, r_**2*p2 + rb*Lam**2
    f = r_*(-(t[0, 0] + r_*lin + r_**2*qd)*(1/Da - 1/Db) + 2*T0*ln(Db/Da))
    return k[2]*(wrho @ f @ wy + T0*(dZ(m, lam, Lam) + dZ(1., lam, Lam))/2)
def virt(k, m, lam=1.):    # lam -> 0 and Lam -> infinity analytically, exact in m
    T0, t = vertex_table(k, m); wy, p2, lin, qd = ypieces(k, m, t)
    f = -(t[0, 0]*ln(p2/lam**2)/2 + lin + qd/2)/p2 - T0*(ln(p2) + .5)
    return k[2]*(wy @ f - T0*(4*ln(lam) + 4.5 - 3*ln(m)))
tree_T = lambda k: 8*(2*k[3]*k[4] + k[1]*k[0])

def real_T(k, m, lam, kap, u):   # spinor amplitude, massive photon, Q rest frame, u = 1-cos
    s, w, sg, e, ep = k; W = np.sqrt(w); E, Ep, P = e/W, ep/W, sg/W
    p, pe = np.array([E, 0, 0, P]), np.array([Ep, 0, 0, P]); om = np.sqrt(kap**2 + lam**2)
    kk = np.stack([om, kap*np.sqrt(u*(2 - u)), 0*om, kap*(1 - u)], axis=1)
    de = 2*((m*m*kap**2 + Ep**2*lam**2)/(Ep*om + P*kap) + P*kap*u) + lam**2
    dm = -2*(E*om - P*kap*(1 - u)) + lam**2
    ub, um = bar(spinor(pe, m)), spinor(p, 1.)
    L1 = es('lsb,nbc->nlsc', ub @ gam, (slash(pe + kk) + m*one)/de[:, None, None])
    R1 = es('nbc,lct->nlbt', (slash(p - kk) + one)/dm[:, None, None], gam @ um)
    amp = es('nlsc,mct->nlmst', L1, GL @ um) + es('msb,nlbt->nlmst', ub @ GL, R1)
    qa = es('nm,nlmst->nlst', (W*one[0] - kk)*met, amp)
    T = -es('nlst,l->n', abs(qa)**2, met) + (w - 2*om*W + lam**2)*es('nlmst,l,m->n', abs(amp)**2, met, met)
    return T, abs(es('nl,nlmst->nmst', kk*met, amp)).max()
def real_brute(k, m, lam):
    kap, wk = graded(1e-3*lam, (k[1] - lam**2)/(2*np.sqrt(k[1])), 10); u, wu = graded(1e-9, 2., 10)
    K, U = np.repeat(kap, u.size), np.tile(u, kap.size)
    T = real_T(k, m, lam, K, U)[0]
    return k[2]*np.sum(np.outer(wk, wu).ravel()*K**2/np.sqrt(K**2 + lam**2)*T)
def bracket(tau, Ap, w, s, m2):  # returns eikonal factor U and T_R/8 - U B0/tau^2
    A, e, ep = Ap + w, 1 - s, s - m2
    q2, qp, qe = w*(1 - 2*tau), e - tau*A, ep - tau*Ap
    U = 2*s/(A*Ap) - m2/Ap**2 - 1/A**2
    Bep, Bpp, Bee = 2*qe*qp + q2*s, 2*qp**2 + q2, 2*qe**2 + q2*m2
    H = (U*(-2*(e*Ap + ep*A + w*s)/tau + 2*A*Ap)
         + (2*w*qp + q2*A)/Ap*(1 - (m2/Ap - s/A)/tau) + (2*w*qe + q2*Ap)/A*(1 - (s/Ap - 1/A)/tau)
         + (Bep/Ap - Bpp/A + Bee/Ap - Bep/A)/tau)
    return U, H
def closed_TR(k, m, tau, Ap):
    U, H = bracket(tau, Ap, k[1], k[0], m*m); return U*tree_T(k)/tau**2 + 8*H
k = kin(.7, .2); rng = np.random.default_rng(1); tau, u = rng.uniform(.02, .5, 20), rng.uniform(0, 2, 20)
Tn, ward = real_T(k, .2, 0., np.sqrt(k[1])*tau, u)
assert np.allclose(Tn, closed_TR(k, .2, tau, k[4] - k[2] + k[2]*u), rtol=1e-10) and ward < 1e-12
T0n, tb_ = vertex_table(k, .2)
assert abs(T0n - tree_T(k)) < 1e-12 and abs(tb_[0, 0] - 4*k[0]*T0n) < 1e-11
assert real_T(k, .2, .1, np.array([.1]), np.array([.6]))[1] < 1e-12
k = kin(.5, 1e-5); tq = .3; Aq = 3*k[1]*1e-10/(k[4] + k[2]); zq = k[0]/(k[0] + tq*k[1]); xh = .5/zq
coll = ((1 + zq**2)/(1 - zq) - 1e-10/(tq*Aq))/(tq*Aq)*4*xh*(3 - 2*xh)
assert abs(closed_TR(k, 1e-5, tq, Aq)/coll - 1) < 1e-6      # quasi-collinear factorization

def soft(k, m, lam=1.):
    s, w, sg, e, ep = k; Y, Yp = (e + sg)**2/w, (ep + sg)**2/(w*m*m)
    K = lambda y: (spence(y) - spence(1/y))/2
    return tree_T(k)*(4*(s*ln((s + sg)/m) - sg)*ln(np.sqrt(w)/lam) + e*ln(Y) + ep*ln(Yp) + 2*s*(K(Yp) - K(Y)))
vv, wv = panels(np.linspace(0, 1, 13), 10); tt, wtt = panels(np.array([0, .5]), 3)
def hard(k, m):
    s, w, sg, e, ep = k; lp = ln((ep + sg)**2/(w*m*m)); Ap = w*m*m/(ep + sg)*np.exp(lp*vv)
    return 8*w*lp*((wtt*tt) @ bracket(tt[:, None], Ap[None, :], w, s, m*m)[1] @ (wv*Ap))
h_exact = lambda k, m: virt(k, m) + soft(k, m) + hard(k, m)

# small-mass closed forms (lam = 1); xb = 1-x
g = lambda x: 2*x*x*(3 - 2*x)
def V_lim(x, xb, L):
    et, lx = L + ln(x), ln(x)
    F = 2*et**2 - 4*et*lx - 2*spence(x) + 4*et - 3*L - 4 - (2 - x)*lx/xb
    return g(x)*F + 2*x**3*lx/xb
def S_lim(x, xb, L):
    et = L + ln(x)
    return g(x)*(4*et*ln(xb) - 2*(1 + 1/x)*ln(xb) + 2*et - 2*et**2 - pi**2/3 + 2*spence(xb))
H_lim = lambda x, xb, L: 2/3*xb*((5 + 17*x - 34*x*x)*(L + ln(x)) - 22*x + 34*x*x)
twoR = lambda x, xb, L: (4*spence(xb) - 2*pi**2/3 - 4 + L*(3 + 4*ln(xb/x)) - 2*ln(x)*(2*ln(x) - 1)
                         + 2*(3*ln(x) - 1 - 1/x)*ln(xb))
h_lim = lambda x, xb, L: g(x)*twoR(x, xb, L) + 12*x*x*xb*ln(x) + H_lim(x, xb, L)
Ccl = lambda x: g(x)*(3 + 4*ln((1 - x)/x)) + 2/3*(1 - x)*(5 + 17*x - 34*x*x)
Pz = lambda z: (1 + z*z)/(1 - z)
conv = lambda x: 2*(quad(lambda z: Pz(z)*(g(x/z)/z - g(x)), x, 1)[0] - g(x)*quad(Pz, 0, x)[0])

# symbolic hard integral at leading power in m
ts, As, Aa, ws, m2, et, lw, xs = sp.symbols('tau Ap A w m2 eta lw x', positive=True)
nn, dd = sp.fraction(sp.cancel(sp.together(ts*bracket(ts, As, ws, (1 - ws)/2, m2)[1])))
assert ts not in dd.free_symbols
Hs = sum(c*sp.Rational(1, 2)**(j + 1)/(j + 1) for (j,), c in sp.Poly(nn, ts).terms())/dd
H0 = sp.cancel(Hs.subs(m2, 0)); res = sp.cancel(As*H0).subs(As, 0)
mass = sp.cancel(As**2*sp.diff(Hs, m2).subs(m2, 0)).subs(As, 0)
nr, dr = sp.fraction(sp.cancel(sp.together((H0 - res/As).subs(As, Aa - ws)*Aa**2)))
assert Aa not in dr.free_symbols
lau = {j - 2: c/dr for (j,), c in sp.Poly(nr, Aa).terms()}
tot = res*(2*et - lw) + mass*(1 - ws)/ws + sum(c*(-lw if j == -1 else (1 - ws**(j + 1))/(j + 1)) for j, c in lau.items())
xw = 1 - ws
assert sp.cancel(sp.together(8*ws*tot - 2*ws*((5 + 17*xw - 34*xw**2)*et - 22*xw + 34*xw**2)/3)) == 0
show = lambda ex: sp.factor(sp.cancel(ex.subs(ws, 1 - xs)))
print("tau-integrated bracket, coefficient of 1/A' :", show(res))
print("  coefficient of m^2/A'^2 :", show(mass))
for j in sorted(lau): print(f"  coefficient of A^({j}) :", show(lau[j]))

# moments and the integral of the spectrum
X, Xb, WX = two_sided(1e-14, 12); I = lambda f: float(np.sum(WX*f))
for n in (2, 3, 4):
    H1, H2 = sum(1/j for j in range(1, n + 1)), sum(1/j**2 for j in range(1, n + 1)); xn = X**(n - 1)
    assert abs(I(xn*ln(Xb)) + H1/n) < 1e-10 and abs(I(xn*spence(Xb)) - pi**2/6/n + H1/n**2) < 1e-10
    assert abs(I(xn*ln(X)*ln(Xb)) - H1/n**2 + (pi**2/6 - H2)/n) < 1e-10
d0 = 25/4 - pi**2
logs = I(g(X)*(twoR(X, Xb, 1.) - twoR(X, Xb, 0.))), I(H_lim(X, Xb, 1.) - H_lim(X, Xb, 0.))
pcs = I(g(X)*twoR(X, Xb, 0.)), I(12*X*X*Xb*ln(X)), I(H_lim(X, Xb, 0.))
assert np.allclose(logs, (-5/3, 5/3), atol=1e-9) and np.allclose(pcs, (373/36 - pi**2, -7/12, -127/36), atol=1e-9)
assert abs(sum(pcs) - d0) < 1e-9 and abs(I(h_lim(X, Xb, 9.)) - d0) < 1e-8
M1c = I(X*h_lim(X, Xb, 0.)); M1L = I(X*h_lim(X, Xb, 1.)) - M1c
assert abs(M1L + 28/15) < 1e-9
print("L coefficient integrated: soft+virtual %.8f, hard %.8f" % logs)
print("non-log integrals: 2gR %.8f, 12x^2(1-x)ln x %.8f, hard %.8f" % pcs)
print(f"int h dx = {sum(pcs):.8f};  int x h dx = {M1L:.8f} L + ({M1c:.8f})")

r = CO.physical_constants['electron-muon mass ratio'][0]; Lp = -ln(r); a2 = CO.alpha/(2*pi)
Mmu = CO.physical_constants['muon mass energy equivalent in MeV'][0]
GF = CO.physical_constants['Fermi coupling constant'][0]; hb = CO.hbar/CO.e*1e-9
print(f"M = {Mmu:.7f} MeV, r = m/M = {r:.8e}, L = {Lp:.6f}")
print(f"1/alpha = {1/CO.alpha:.6f}, alpha/2pi = {a2:.6e}, G_F = {GF:.7e} GeV^-2")
lam, Lam = 1e-8, 1e4
print(f"brute-force regulators: lam/M = {lam:.0e}, Lam/M = {Lam:.0e}")
for x in (.2, .5, .9):
    k = kin(x, r); vb, rb_ = virt_brute(k, r, lam, Lam), real_brute(k, r, lam)
    assert abs(vb - virt(k, r, lam)) < 1e-3 and abs(rb_ - soft(k, r, lam) - hard(k, r)) < 1e-3  # O(lam/m)
    k5, L5 = kin(x, 1e-5), ln(1e5)
    assert abs(virt(k5, 1e-5) - V_lim(x, 1 - x, L5)) < 1e-5 and abs(soft(k5, 1e-5) - S_lim(x, 1 - x, L5)) < 1e-5
    assert abs(hard(k5, 1e-5) - H_lim(x, 1 - x, L5)) < 1e-5
    assert abs(h_exact(k5, 1e-5) - h_lim(x, 1 - x, L5)) < 1e-5
    slope = (h_exact(k5, 1e-5) - h_exact(kin(x, 1e-4), 1e-4))/ln(10)
    assert abs(slope - conv(x)) < 1e-4 and abs(conv(x) - Ccl(x)) < 1e-7 and abs(slope) > 1
    hl = h_lim(x, 1 - x, Lp)
    assert abs(vb + rb_ - hl) < 300*r*r*Lp/x**2 + 1e-3
    print(f"x={x}: brute virtual {vb:.4f}, real {rb_:.4f}, sum {vb + rb_:.4f}; closed h {hl:.4f}")
    print(f"  g {g(x):.4f}, C {Ccl(x):.6f}, slope dh/dL {slope:.6f}, h0 {h_lim(x, 1 - x, 0.):.4f}")
    print(f"  relative change of spectrum (alpha/2pi)h/g = {100*a2*hl/g(x):.3f} %")
x0 = brentq(Ccl, .5, .9)
print(f"C changes sign at x = {x0:.5f}; int_0^x0 C dx = {quad(Ccl, 0, x0)[0]:.6f}")

# total rate and first moment with the exact electron mass
tx, txb, wx = two_sided(1e-11, 10); out = {}
for m in (.03, .01, r, 1e-3, 1e-4):
    D = (1 - m)**2; ks = [kin(2*m + D*a, m, D*b, D*a) for a, b in zip(tx, txb)]
    hh = np.array([h_exact(q, m) for q in ks]); xx = 2*m + D*tx
    out[m] = (D*wx @ hh, D*wx @ (xx*hh), D*wx @ np.array([q[2]*tree_T(q) for q in ks]))
    assert abs(out[m][2] - (1 - 8*m**2 + 8*m**6 - m**8 - 24*m**4*ln(m))) < 1e-9
    assert abs(out[m][0] - d0) < 60*m*m*(1 - ln(m))
    print(f"r={m:.5f}: int h = {out[m][0]:.7f}, (int h - limit)/r^2 = {(out[m][0] - d0)/m**2:.1f}, int x h = {out[m][1]:.5f}")
assert abs((out[1e-4][1] - out[1e-3][1])/ln(10) + 28/15) < 1e-3

G0 = GF**2*(Mmu*1e-3)**5/(192*pi**3)
print(f"(alpha/2pi)(25/4-pi^2) = {a2*d0:.6e}; rate factor = {1 + a2*d0:.7f}")
print(f"lifetime factor = {1/(1 + a2*d0):.7f}; relative shift of G_F at fixed lifetime = {(1 + a2*d0)**-.5 - 1:.4e}")
print(f"Gamma0 = {G0:.6e} GeV; hbar/Gamma0 = {hb/G0*1e6:.6f} microsecond")
print(f"lifetime with massless O(alpha) factor = {hb/G0/(1 + a2*d0)*1e6:.6f} microsecond")
print(f"tree mass factor = {out[r][2]:.8f}; exact-mass O(alpha) term = {a2*out[r][0]:.6e}")
print(f"lifetime, tree + O(alpha), exact mass = {hb/G0/(out[r][2] + a2*out[r][0])*1e6:.6f} microsecond")
xm = I(X*g(X)); dx = a2*(M1L*Lp + M1c - xm*d0)
print(f"tree <x> = {xm:.6f} ({xm*Mmu/2:.4f} MeV); O(alpha) shift = {dx:.6f} ({dx*Mmu/2:.4f} MeV)")
print(f"  logarithmic part of the shift = {a2*M1L*Lp:.6f}; relative shift = {100*dx/xm:.3f} %")
print("all assertions hold")
```

Printed output:

```
tau-integrated bracket, coefficient of 1/A' : -(34*x**2 - 17*x - 5)/24
  coefficient of m^2/A'^2 : -(x - 1)*(3*x - 2)/2
  coefficient of A^(-2) : -(x - 1)*(3*x - 2)/2
  coefficient of A^(-1) : (34*x**2 - 17*x - 5)/24
  coefficient of A^(0) : -(x - 1)/6
L coefficient integrated: soft+virtual -1.66666667, hard 1.66666667
non-log integrals: 2gR 0.49150671, 12x^2(1-x)ln x -0.58333333, hard -3.52777778
int h dx = -3.61960440;  int x h dx = -1.86666667 L + (0.88683247)
M = 105.6583755 MeV, r = m/M = 4.83633170e-03, L = 5.331599
1/alpha = 137.035999, alpha/2pi = 1.161410e-03, G_F = 1.1663787e-05 GeV^-2
brute-force regulators: lam/M = 1e-08, Lam/M = 1e+04
x=0.2: brute virtual -31.7649, real 49.1350, sum 17.3701; closed h 17.3680
  g 0.2080, C 5.532064, slope dh/dL 5.532063, h0 -12.1268
  relative change of spectrum (alpha/2pi)h/g = 9.698 %
x=0.5: brute virtual -213.0671, real 230.4051, sum 17.3380; closed h 17.3352
  g 1.0000, C 4.666667, slope dh/dL 4.666666, h0 -7.5456
  relative change of spectrum (alpha/2pi)h/g = 2.013 %
x=0.9: brute virtual -492.7882, real 441.4625, sum -51.3257; closed h -51.3358
  g 1.9440, C -11.736285, slope dh/dL -11.736289, h0 11.2374
  relative change of spectrum (alpha/2pi)h/g = -3.067 %
C changes sign at x = 0.68446; int_0^x0 C dx = 3.090582
r=0.03000: int h = -3.5227742, (int h - limit)/r^2 = 107.6, int x h = -5.65235
r=0.01000: int h = -3.6040219, (int h - limit)/r^2 = 155.8, int x h = -7.70826
r=0.00484: int h = -3.6151760, (int h - limit)/r^2 = 189.3, int x h = -9.06512
r=0.00100: int h = -3.6193405, (int h - limit)/r^2 = 263.9, int x h = -12.00762
r=0.00010: int h = -3.6196007, (int h - limit)/r^2 = 374.1, int x h = -16.30580
(alpha/2pi)(25/4-pi^2) = -4.203844e-03; rate factor = 0.9957962
lifetime factor = 1.0042216; relative shift of G_F at fixed lifetime = 2.1086e-03
Gamma0 = 3.009179e-19 GeV; hbar/Gamma0 = 2.187348 microsecond
lifetime with massless O(alpha) factor = 2.196582 microsecond
tree mass factor = 0.99981295; exact-mass O(alpha) term = -4.198701e-03
lifetime, tree + O(alpha), exact mass = 2.196983 microsecond
tree <x> = 0.700000 (36.9804 MeV); O(alpha) shift = -0.007586 (-0.4008 MeV)
  logarithmic part of the shift = -0.011559; relative shift = -1.084 %
all assertions hold
```
